**Singlet-triplet ordering in static BSE and inversion by spin polarization**

In Rydberg units, the static BSE on a closed shell has \(A^S=A^T+2K\) with \(K_{ia,jb}=(ia|jb)\) positive semidefinite, so no singlet lies below the triplet of the same rank; in a four-orbital model (core \(i\), frontier \(H,L\), virtual \(a\)) the gap is \(2K_{HL}+4K^HK^L/\Delta\) to second order, with \(K_{HL}=(HL|HL)\), \(K^x=(ix|xa)\) and \(\Delta=\varepsilon_a-\varepsilon_i\). On 40 random Gaussian-orbital systems the program asserts the spin adaptation against the spin-orbital matrix, the static screening against the Dyson equation, the ordering with and without the Tamm-Dancoff approximation and the two-sided bound on the gap, while a control with an attractive interaction must invert at least once and does so in all 40 cases. On random integrals it asserts the spin-polarization operator, its couplings and diagonal denominators against a determinant Hamiltonian, the gap \(2K_{HL}\) when only singlet-coupled \(i,a\) pairs are kept, and the second-order coefficient by finite differences for both signs of \(K^HK^L\). For a four-site ring with hopping \(t=0.2\), site energies \(\mp\delta=\mp0.25\), on-site repulsion \(U=0.4\) and bond exchange \(J=0.004\) Ry, it asserts the self-energy against imaginary-axis quadrature, the full-CI spectrum against pyscf and the cubic error of the second-order formula. The output shows a BSE-TDA gap of \(+0.0080\) Ry (\(+0.11\) eV) and a full-CI gap of \(-0.0131\) Ry (\(-0.18\) eV), with the spin-polarization double carrying weight 0.033 in \(S_1\) and 0.024 in \(T_1\). The full-CI gap changes sign at \(J=0.010\) Ry.

## Numerical check

```python
# Result under test (Rydberg units, real orbitals, chemists' integrals (pq|rs)):
#  (a) static BSE on a closed shell: A_singlet = A_triplet + 2K, K_{ia,jb}=(ia|jb) >= 0,
#      so no singlet lies below the triplet of the same rank (TDA, and full BSE if A-B>0).
#  (b) four orbitals i (core), H, L (frontier), a (virtual), four electrons:
#      gap E(S)-E(T) = 2 K_HL + 4 KH KL / Delta to second order, KH=(iH|Ha), KL=(iL|La),
#      from doubles iHLa with i,a triplet coupled (spin polarization).
# Ring model: hopping t, site energies -delta (A) / +delta (B), on-site U, bond exchange J.
import numpy as np
from scipy.special import erf
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.constants import physical_constants
from pyscf import fci

RY_EV = physical_constants['Rydberg constant times hc in eV'][0]
rng = np.random.default_rng(7)
eigv = np.linalg.eigvalsh
I, H, L, A = 0, 1, 2, 3

def transform(g, C):
    return np.einsum('pqrs,pi,qj,rk,sl->ijkl', g, C, C, C, C, optimize=True)

# ---------- GW and BSE ----------
def rpa(eps, g, no):
    n = len(eps)
    d = (eps[None, no:] - eps[:no, None]).ravel()
    K = g[:no, no:, :no, no:].reshape(len(d), len(d))
    r = np.sqrt(d)
    om2, Z = np.linalg.eigh(r[:, None] * (np.diag(d) + 4 * K) * r[None, :])
    om = np.sqrt(om2)
    w = g[:, :, :no, no:].reshape(n, n, -1) @ (r[:, None] * Z / np.sqrt(om))
    return om, w, g - 4 * np.einsum('pqm,rsm,m->pqrs', w, w, 1 / om)

def dyson_W(eps, g, no, nu):
    n = len(eps)
    chi = np.zeros((n, n))
    d = eps[None, no:] - eps[:no, None]
    chi[:no, no:] = -2 * d / (d**2 + nu**2)
    chi = chi + chi.T
    v = g.reshape(n * n, n * n)
    return np.linalg.solve(np.eye(n * n) - v * chi.ravel()[None, :], v).reshape(g.shape)

def sigma(p, x, eps, om, w, no):
    sgn = np.where(np.arange(len(eps)) < no, 1.0, -1.0)
    den = x - eps[:, None] + sgn[:, None] * om[None, :]
    return 2 * np.sum(w[p]**2 / den), -2 * np.sum(w[p]**2 / den**2)

def bse(eqp, g, W, no):
    d = (eqp[None, no:] - eqp[:no, None]).ravel()
    m = len(d)
    K = g[:no, no:, :no, no:].reshape(m, m)
    AT = np.diag(d) - np.einsum('ijab->iajb', W[:no, :no, no:, no:]).reshape(m, m)
    BT = -np.einsum('ibja->iajb', W[:no, no:, :no, no:]).reshape(m, m)
    return K, AT, BT

def spin_orbital_bse(eqp, g, W, no):
    nv, e2 = len(eqp) - no, np.eye(2)
    M = np.einsum('iajb,su,tv->isaujtbv', g[:no, no:, :no, no:], e2, e2)
    M = M - np.einsum('ijab,st,uv->isaujtbv', W[:no, :no, no:, no:], e2, e2)
    d = np.einsum('ia,su->isau', eqp[None, no:] - eqp[:no, None], np.ones((2, 2))).ravel()
    return eigv(M.reshape(4 * no * nv, -1) + np.diag(d))

def omega2(Am, Bm):
    return np.sort(np.linalg.eigvals((Am - Bm) @ (Am + Bm)).real)

# ---------- Coulomb integrals of random s Gaussians ----------
def coulomb(mu, R):
    Rs = np.maximum(R, 1e-9)
    return 2.0 * np.where(R > 1e-7, erf(np.sqrt(mu) * Rs) / Rs, 2 * np.sqrt(mu / np.pi))

for mu, R in [(0.4, 0.0), (0.9, 1.3), (0.3, 3.0)]:
    val = quad(lambda k: np.exp(-k * k / (4 * mu)) * np.sinc(k * R / np.pi), 0, 30, limit=200)[0]
    assert abs(2.0 * 2 / np.pi * val - coulomb(mu, np.array(R))) < 1e-8

def gaussian_eri(n):
    al, X = rng.uniform(0.4, 1.5, n), rng.uniform(0, 4, (n, 3))
    p = al[:, None] + al[None, :]
    R2 = ((X[:, None] - X[None, :])**2).sum(-1)
    S = (2 * np.sqrt(np.outer(al, al)) / p)**1.5 * np.exp(-np.outer(al, al) / p * R2)
    P = ((al[:, None] * X)[:, None] + (al[:, None] * X)[None, :]) / p[..., None]
    pf, Pf, Sf = p.ravel(), P.reshape(-1, 3), S.ravel()
    mu = np.outer(pf, pf) / (pf[:, None] + pf[None, :])
    g = np.outer(Sf, Sf) * coulomb(mu, np.linalg.norm(Pf[:, None] - Pf[None, :], axis=-1))
    s, U = np.linalg.eigh(S)
    C = (U / np.sqrt(s)) @ np.linalg.qr(rng.normal(size=(n, n)))[0]
    return transform(g.reshape(n, n, n, n), C)

n_full, n_control, min_gap, ntrial = 0, 0, np.inf, 40
for trial in range(ntrial):
    g = gaussian_eri(6)
    eps = np.concatenate([np.sort(rng.uniform(-3, -1.5, 3)), np.sort(rng.uniform(1.5, 3, 3))])
    om, w, W = rpa(eps, g, 3)
    assert np.allclose(W, dyson_W(eps, g, 3, 0.0), atol=1e-8)
    eqp = eps + rng.uniform(-0.3, 0.3, 6)
    K, AT, BT = bse(eqp, g, W, 3)
    assert eigv(K)[0] > -1e-8
    (es, xs), (et, xt) = np.linalg.eigh(AT + 2 * K), np.linalg.eigh(AT)
    ref = spin_orbital_bse(eqp, g, W, 3)
    assert np.allclose(ref, np.sort(np.concatenate([es, et, et, et])), atol=1e-9)
    assert np.all(es - et > -1e-8)
    gap = es[0] - et[0]
    assert 2 * xs[:, 0] @ K @ xs[:, 0] - 1e-9 <= gap <= 2 * xt[:, 0] @ K @ xt[:, 0] + 1e-9
    min_gap = min(min_gap, gap)
    if eigv(AT - BT)[0] > 0:
        n_full += 1
        assert np.all(omega2(AT + 2 * K, BT + 2 * K) - omega2(AT, BT) > -1e-7)
    gc = -0.02 * g      # control: attractive interaction, K no longer positive
    Kc, ATc, _ = bse(eqp, gc, rpa(eps, gc, 3)[2], 3)
    n_control += int(eigv(ATc + 2 * Kc)[0] < eigv(ATc)[0] - 1e-8)
assert n_full > 0 and n_control > 0

# ---------- determinant space: 4 electrons, 8 spin orbitals ----------
dets = [d for d in range(256) if bin(d).count('1') == 4]
pos = {d: k for k, d in enumerate(dets)}
e = np.zeros((8, 8, 70, 70))
for k in range(8):
    for l in range(8):
        for d in dets:
            if not (d >> l) & 1:
                continue
            d2 = d ^ (1 << l)
            if (d2 >> k) & 1:
                continue
            par = bin(d & ((1 << l) - 1)).count('1') + bin(d2 & ((1 << k) - 1)).count('1')
            e[k, l, pos[d2 | (1 << k)], pos[d]] = (-1)**par
aa, ab, ba, bb = e[0::2, 0::2], e[0::2, 1::2], e[1::2, 0::2], e[1::2, 1::2]
E = aa + bb
Sp = np.array([(ab + ba) / 2 + 0j, (-1j * ab + 1j * ba) / 2, (aa - bb) / 2 + 0j])
dot = lambda X, Y: sum(X[k] @ Y[k] for k in range(3)).real
Stot = sum(Sp[:, p, p] for p in range(4))
S2, Sz = dot(Stot, Stot), Stot[2].real
occ = np.array([np.diag(E[p, p]) for p in range(4)])
hf = np.zeros(70); hf[pos[0b1111]] = 1
refS, refT = E[L, H] @ hf / np.sqrt(2), np.sqrt(2) * Sp[2, L, H].real @ hf
sH, sL, Sai = Sp[:, H, H], Sp[:, L, L], Sp[:, A, I]
unit = lambda v: v / np.linalg.norm(v)
spS, spT = unit(dot(sH - sL, Sai) @ refS), unit(dot(sH - sL, Sai) @ refT)
spTplus = unit(dot(sH + sL, Sai) @ refT)
level = occ[L] + occ[A]
for v, s in [(spS, 0), (spT, 2), (spTplus, 2)]:
    assert np.allclose(S2 @ v, s * v) and abs(np.sum(v[level == 2]**2) - 1) < 1e-12

def hamiltonian(h, g):
    G = np.tensordot(g, E, axes=2)
    h1 = h - 0.5 * np.einsum('pqqs->ps', g)
    return np.tensordot(h1, E, axes=2) + 0.5 * sum(E[p, q] @ G[p, q] for p in range(4) for q in range(4))

def space(S, mask):
    idx = np.where(mask)[0]
    val, U = np.linalg.eigh((S2 + 0.1 * Sz)[np.ix_(idx, idx)])
    B = np.zeros((70, len(idx))); B[idx] = U
    return B[:, abs(val - S * (S + 1)) < 1e-8]

span = lambda vs: np.linalg.qr(np.array(vs).T)[0]
low = lambda Hm, B: eigv(B.T @ Hm @ B)[0]
sector = (occ[H] == 1) & (occ[L] == 1)
secS, secT = space(0, sector), space(1, sector)
assert secS.shape[1] == 4 and secT.shape[1] == 5
sector_gap = lambda Hm: low(Hm, secS) - low(Hm, secT)
charge = lambda r: span([r, E[A, I] @ r, E[A, I] @ E[A, I] @ r])

def denominators(h, g):
    Kx = lambda p, q: g[p, q, p, q]
    F = lambda p: h[p, p] + 2 * g[p, p, I, I] - Kx(p, I) + sum(g[p, p, x, x] - Kx(p, x) / 2 for x in (H, L))
    d3 = F(A) - F(I) - g[I, I, A, A]
    cross = Kx(I, H) + Kx(I, L) + Kx(A, H) + Kx(A, L)
    return d3, cross, d3 - 2 * Kx(H, L) + cross, d3 + 2 * Kx(H, L)

ind = np.indices((4, 4, 4, 4))
even = ((ind == H).sum(0) % 2 == 0) & ((ind == L).sum(0) % 2 == 0)
signs = set()
for trial in range(20):
    Lx = 0.2 * rng.normal(size=(10, 4, 4)); Lx = Lx + Lx.transpose(0, 2, 1)
    g = np.einsum('xpq,xrs->pqrs', Lx, Lx)
    h = rng.normal(size=(4, 4)); h = h + h.T
    Hm, KH, KL = hamiltonian(h, g), g[I, H, H, A], g[I, L, L, A]
    f = h[A, I] + g[A, I, I, I] + g[A, I, H, H] + g[A, I, L, L] - (KH + KL) / 2
    for r in (refS, refT):
        lhs = np.where((occ == 1).all(0), Hm @ r, 0)
        assert np.allclose(lhs, (f * E[A, I] - 2 * dot(KH * sH + KL * sL, Sai)) @ r, atol=1e-11)
    assert abs((spS @ Hm @ refS)**2 - 1.5 * (KH - KL)**2) < 1e-10
    assert abs((spT @ Hm @ refT)**2 - 0.5 * (KH - KL)**2) < 1e-10
    assert abs((spTplus @ Hm @ refT)**2 - (KH + KL)**2) < 1e-10
    _, _, dS, dT = denominators(h, g)
    assert abs(spS @ Hm @ spS - refS @ Hm @ refS - dS) < 1e-10
    assert abs(spT @ Hm @ spT - refT @ Hm @ refT - dT) < 1e-10
    assert abs(low(Hm, charge(refS)) - low(Hm, charge(refT)) - 2 * g[H, L, H, L]) < 1e-10
    h0, gs, lam = np.diag([-1, -0.3, 0.3, 1.0]), g * even, 1e-3
    gp, gm = sector_gap(hamiltonian(h0, lam * gs)), sector_gap(hamiltonian(h0, -lam * gs))
    # tolerances: truncation of the central differences is of order lam^2
    assert abs((gp - gm) / (2 * lam) - 2 * g[H, L, H, L]) < 1e-4
    assert abs((gp + gm) / (2 * lam**2) - 4 * KH * KL / 2.0) < 1e-4
    signs.add(np.sign(KH * KL))
assert signs == {1.0, -1.0}

# ---------- ring model ----------
def ring(t, delta, U, J):
    h, g = np.diag([-delta, delta, -delta, delta]), np.zeros((4, 4, 4, 4))
    for p in range(4):
        q = (p + 1) % 4
        h[p, q] = h[q, p] = -t
        g[p, p, p, p] = U
        g[p, q, p, q] = g[p, q, q, p] = g[q, p, p, q] = g[q, p, q, p] = J
    eps, C = np.linalg.eigh(h)
    for it in range(200):
        D = C[:, :2] @ C[:, :2].T
        F = h + 2 * np.einsum('pqrs,rs->pq', g, D) - np.einsum('prqs,rs->pq', g, D)
        eps, C = np.linalg.eigh(F)
    assert np.allclose(C[:, :2] @ C[:, :2].T, D, atol=1e-12)
    C = C * np.sign([C[0, I], C[0, H], C[1, L], C[1, A]])
    return h, g, eps, C, C.T @ h @ C, transform(g, C)

t, delta, U, J = 0.2, 0.25, 0.4, 0.004
hs, gsite, eps, C, h, g = ring(t, delta, U, J)
assert np.max(abs(C[:, H] * C[:, L])) < 1e-10
c, s = np.sqrt(2) * C[0, I], np.sqrt(2) * C[1, I]
KHL, KH, KL = g[H, L, H, L], g[I, H, H, A], g[I, L, L, A]
assert abs(KHL - J) < 1e-12 and abs(KH + KL) < 1e-12 and abs(KH + s * c * (U / 2 - J)) < 1e-12
om, w, W = rpa(eps, g, 2)
assert np.allclose(W, dyson_W(eps, g, 2, 0.0), atol=1e-12)
mid = (eps[H] + eps[L]) / 2
for p in range(4):
    fun = lambda nu: sum((dyson_W(eps, g, 2, nu) - g)[p, q, q, p] * (mid - eps[q]) /
                         ((mid - eps[q])**2 + nu**2) for q in range(4))
    assert abs(-quad(fun, 0, np.inf)[0] / np.pi - sigma(p, mid, eps, om, w, 2)[0]) < 1e-7
eqp = eps.copy()
for p in range(4):
    for it in range(50):
        sg, ds = sigma(p, eqp[p], eps, om, w, 2)
        eqp[p] -= (eqp[p] - eps[p] - sg) / (1 - ds)
    assert abs(eqp[p] - eps[p] - sigma(p, eqp[p], eps, om, w, 2)[0]) < 1e-12
K, AT, BT = bse(eqp, g, W, 2)
bS, bT = eigv(AT + 2 * K), eigv(AT)
assert bT[0] > 0 and abs(bS[0] - bT[0] - 2 * J) < 1e-10 and np.all(bS >= bT)
assert eigv(AT - BT)[0] > 0
full = []
for Am, Bm in [(AT + 2 * K, BT + 2 * K), (AT, BT)]:
    ev = np.sort(np.linalg.eigvals(np.block([[Am, Bm], [-Bm, -Am]])).real)[4:]
    assert np.allclose(ev**2, omega2(Am, Bm), atol=1e-10)
    full.append(ev[0])
assert full[0] > full[1]
Hm = hamiltonian(h, g)
Ehf = hf @ Hm @ hf
_, ATc, _ = bse(eps, g, g, 2)     # bare kernel and HF energies: singles CI
for S, M in [(0, ATc + 2 * K), (1, ATc)]:
    B = space(S, level == 1)
    assert np.allclose(eigv(B.T @ Hm @ B) - Ehf, eigv(M), atol=1e-10)
m0 = np.where(abs(np.diag(Sz)) < 1e-12)[0]
hp = fci.direct_spin1.pspace(hs, gsite, 4, (2, 2), np=36)[1]
assert np.allclose(eigv(hp), eigv(Hm[np.ix_(m0, m0)]), atol=1e-10)
every = np.ones(70, bool)
BS, BTr = space(0, every), space(1, every)
(eS, vS), (eT, vT) = np.linalg.eigh(BS.T @ Hm @ BS), np.linalg.eigh(BTr.T @ Hm @ BTr)
S0, S1, T1 = BS @ vS[:, 0], BS @ vS[:, 1], BTr @ vT[:, 0]
assert (hf @ S0)**2 > 0.85 and eS[0] < eT[0]
assert abs(eS[1] - low(Hm, secS)) < 1e-10 and abs(eT[0] - low(Hm, secT)) < 1e-10
gap_fci = eS[1] - eT[0]
gap_charge = low(Hm, charge(refS)) - low(Hm, charge(refT))
Dl = eps[A] - eps[I]
gap_pt = 2 * KHL + 4 * KH * KL / Dl
d3, cross, dS, dT = denominators(h, g)
lowS, lowT = 1.5 * (KH - KL)**2 / dS, 0.5 * (KH - KL)**2 / dT
gap_en = 2 * KHL - lowS + lowT
gap_2 = low(Hm, span([refS, spS])) - low(Hm, span([refT, spT]))
sd = sector & (occ[A] <= 1)
gap_sd = low(Hm, space(0, sd)) - low(Hm, space(1, sd))
assert abs(gap_charge - 2 * J) < 1e-10
assert max(gap_fci, gap_pt, gap_en, gap_2, gap_sd) < 0

def pt_error(lam):
    _, _, ep, _, hh, gg = ring(t, delta, lam * U, lam**2 * J)
    est = 2 * gg[H, L, H, L] + 4 * gg[I, H, H, A] * gg[I, L, L, A] / (ep[A] - ep[I])
    return sector_gap(hamiltonian(hh, gg)) - est
ratio = pt_error(0.05) / pt_error(0.025)
assert 7 < ratio < 9      # cubic error
Jc = brentq(lambda x: sector_gap(hamiltonian(*ring(t, delta, U, x)[4:])), 0.0, 0.03, xtol=1e-10)

ry = lambda name, x: print(f"{name} = {x:.5f} Ry")
both = lambda name, x: print(f"{name} = {x:.5f} Ry = {x * RY_EV:.4f} eV")
print(f"random systems: {ntrial}, with A-B>0: {n_full}, inverted in attractive control: {n_control}")
ry("smallest TDA gap in random systems", min_gap)
print(f"t = {t} Ry, delta = {delta} Ry, U = {U} Ry, J = {J} Ry")
print(f"cos theta = {c:.5f}, sin theta = {s:.5f} (dimensionless)")
print("HF energies i,H,L,a (Ry):", np.round(eps, 5))
print("G0W0 energies i,H,L,a (Ry):", np.round(eqp, 5))
print("RPA energies (Ry):", np.round(om, 5))
for name, x in [("G0W0 H-L gap", eqp[L] - eqp[H]), ("bare (HH|LL)", g[H, H, L, L]),
                ("static W_HH,LL", W[H, H, L, L]), ("K_HL", KHL), ("KH", KH), ("KL", KL),
                ("K_minus", KH - KL), ("BSE-TDA S1", bS[0]), ("BSE-TDA T1", bT[0]),
                ("full BSE S1", full[0]), ("full BSE T1", full[1]),
                ("CIS S1", eigv(ATc + 2 * K)[0]), ("CIS T1", eigv(ATc)[0]),
                ("Delta = eps_a - eps_i", Dl), ("4 KH KL / Delta", 4 * KH * KL / Dl),
                ("Delta_3", d3), ("K_iH+K_iL+K_aH+K_aL", cross), ("Delta_S", dS), ("Delta_T", dT),
                ("singlet coupling", abs(spS @ Hm @ refS)), ("triplet coupling", abs(spT @ Hm @ refT)),
                ("singlet lowering", lowS), ("triplet lowering", lowT),
                ("FCI S1 excitation", eS[1] - eS[0]), ("FCI T1 excitation", eT[0] - eS[0]),
                ("gap, full BSE", full[0] - full[1]), ("gap, charge-only CI", gap_charge),
                ("gap, second order common Delta", gap_pt), ("gap, diagonal denominators", gap_en),
                ("gap, two-state CI", gap_2), ("gap, singles+doubles CI", gap_sd),
                ("J where FCI gap vanishes", Jc)]:
    ry(name, x)
both("gap, BSE-TDA", bS[0] - bT[0])
both("gap, FCI", gap_fci)
print(f"weight of HF determinant in S0 = {(hf @ S0)**2:.4f}")
print(f"weight of single H->L: S1 {(refS @ S1)**2:.4f}, T1 {(refT @ T1)**2:.4f}")
print(f"weight of spin-polarization double: S1 {(spS @ S1)**2:.4f}, T1 {(spT @ T1)**2:.4f}")
print(f"second-order error ratio on halving the coupling = {ratio:.3f}")
print("done: every assertion held")
```

Output:

```
random systems: 40, with A-B>0: 40, inverted in attractive control: 40
smallest TDA gap in random systems = 0.10902 Ry
t = 0.2 Ry, delta = 0.25 Ry, U = 0.4 Ry, J = 0.004 Ry
cos theta = 0.80253, sin theta = 0.59662 (dimensionless)
HF energies i,H,L,a (Ry): [-0.21571  0.07739  0.31461  0.60771]
G0W0 energies i,H,L,a (Ry): [-0.19372  0.09938  0.29262  0.58572]
RPA energies (Ry): [0.2451  0.66161 0.66161 0.99053]
G0W0 H-L gap = 0.19325 Ry
bare (HH|LL) = 0.00000 Ry
static W_HH,LL = 0.03078 Ry
K_HL = 0.00400 Ry
KH = -0.09384 Ry
KL = 0.09384 Ry
K_minus = -0.18769 Ry
BSE-TDA S1 = 0.17047 Ry
BSE-TDA T1 = 0.16247 Ry
full BSE S1 = 0.17041 Ry
full BSE T1 = 0.16242 Ry
CIS S1 = 0.24523 Ry
CIS T1 = 0.23723 Ry
Delta = eps_a - eps_i = 0.82342 Ry
4 KH KL / Delta = -0.04278 Ry
Delta_3 = 0.79416 Ry
K_iH+K_iL+K_aH+K_aL = 0.40800 Ry
Delta_S = 1.19416 Ry
Delta_T = 0.80216 Ry
singlet coupling = 0.22987 Ry
triplet coupling = 0.13272 Ry
singlet lowering = 0.04425 Ry
triplet lowering = 0.02196 Ry
FCI S1 excitation = 0.19568 Ry
FCI T1 excitation = 0.20882 Ry
gap, full BSE = 0.00799 Ry
gap, charge-only CI = 0.00800 Ry
gap, second order common Delta = -0.03478 Ry
gap, diagonal denominators = -0.01429 Ry
gap, two-state CI = -0.01333 Ry
gap, singles+doubles CI = -0.01084 Ry
J where FCI gap vanishes = 0.01006 Ry
gap, BSE-TDA = 0.00800 Ry = 0.1088 eV
gap, FCI = -0.01314 Ry = -0.1788 eV
weight of HF determinant in S0 = 0.9901
weight of single H->L: S1 0.9535, T1 0.9610
weight of spin-polarization double: S1 0.0329, T1 0.0237
second-order error ratio on halving the coupling = 7.979
done: every assertion held
```
